# MP3-F12 energy from the 2n+1 rule

Explicitly correlated third-order Møller–Plesset theory (MP3-F12) adds functions of the interelectronic distance $r_{12}$ to an orbital expansion. The problems below derive its energy and apply it to a two-electron ion. The Hamiltonian is nonrelativistic with fixed nuclei, units are atomic, all functions are real, and $g=1/r_{12}$.

## Problem 1: Third order from the first-order function

Let $H=H_0+\lambda\Phi$ with Hermitian parts, and let $|0\rangle$ be a normalized, nondegenerate eigenstate of $H_0$ with energy $E_0$. Express the third-order energy $E_3$ through the first-order function $\Psi_1$.

**Solution.** Choose $\langle0|\Psi_n\rangle=0$ for $n\ge1$. Collecting powers of $\lambda$ gives $E_1=\langle0|\Phi|0\rangle$, $E_{n+1}=\langle0|\Phi|\Psi_n\rangle$ and

$$(H_0-E_0)\Psi_1=-(\Phi-E_1)|0\rangle,\tag{1}$$

$$(H_0-E_0)\Psi_2=-(\Phi-E_1)\Psi_1+E_2|0\rangle.$$

Use these two equations in turn:

$$E_3=\langle0|\Phi-E_1|\Psi_2\rangle=-\langle\Psi_1|H_0-E_0|\Psi_2\rangle=\langle\Psi_1|\Phi-E_1|\Psi_1\rangle.\tag{2}$$

This is Wigner's $2n+1$ rule for $n=1$: $\Psi_2$ has dropped out. The same proof holds for $H$ projected onto a subspace containing $|0\rangle$, provided $\Psi_1$ solves the projected Eq. (1).

## Problem 2: The F12 first-order function

Take $H_0$ as the sum of Fock operators $f$. Assume that the occupied Hartree–Fock spin orbitals $i,j,k,l$ are eigenfunctions of $f$ in the complete one-electron space, with energies $e_i$. The unoccupied space consists of the virtual orbitals $a,b$ of the orbital basis and the complementary auxiliary basis set (CABS) $\alpha$, here taken as complete. Capitals $A,B,C,D$ run over both sets. Construct $\Psi_1$ with explicit $r_{12}$ terms.

**Solution.** Brillouin's theorem removes single excitations, and a two-body operator reaches no further than doubles. Write $|pq\rangle$ for a normalized antisymmetric pair and $\langle pq\|rs\rangle=\langle pq|g|rs\rangle$. With one-electron projectors $\Pi^{\rm v}$ on the virtuals and $\Pi^{\rm c}$ on the CABS, define the geminals (two-electron functions)

$$\gamma_\mu=Q_{12}F(r_{12})|kl\rangle,\qquad Q_{12}=\Pi_1^{\rm v}\Pi_2^{\rm c}+\Pi_1^{\rm c}\Pi_2^{\rm v}+\Pi_1^{\rm c}\Pi_2^{\rm c}.$$

The label $\mu$ stands for a pair $kl$ together with a correlation factor $F$. The components $F_\mu^{AB}=\langle AB|\gamma_\mu\rangle$ obey $F_\mu^{ab}=0$, because each term of $Q_{12}$ puts an electron in the CABS. Then

$$\Psi_1=(T_2+T_2')|0\rangle=\tfrac14\sum u_{ij}^{AB}\,\hat a_A^\dagger\hat a_B^\dagger\hat a_j\hat a_i|0\rangle,\qquad u_{ij}^{AB}=t_{ij}^{AB}+\sum_\mu c_{ij}^\mu F_\mu^{AB}.$$

The conventional amplitudes $t$ define $T_2$ and vanish unless both upper indices are virtual. The geminal amplitudes $c$ define $T_2'$. Amplitudes are antisymmetric in each orbital index pair, and unmarked sums run freely over all repeated indices.

For the pair function $u_{ij}=\sum_{A<B}u_{ij}^{AB}|AB\rangle$, the projected Eq. (1) reads

$$\langle\eta|f_1+f_2-e_i-e_j|u_{ij}\rangle=-\langle\eta|g|ij\rangle,$$

where $\eta$ runs over all $|ab\rangle$ and $\gamma_\mu$. These linear equations fix $t$ and $c$.

## Problem 3: The three contractions

Evaluate Eq. (2) for the amplitudes $u$.

**Solution.** In this partition, $\Phi-E_1$ is the two-electron interaction in normal order with respect to $|0\rangle$. Between two double excitations, the contributing terms must conserve the excitation level. They carry four unoccupied indices (particle ladder), four occupied indices (hole ladder), or two of each (ring). Wick's theorem gives, in that order,

$$E_3=\tfrac18\sum u_{ij}^{AB}\langle AB\|CD\rangle u_{ij}^{CD}+\tfrac18\sum u_{ij}^{AB}\langle kl\|ij\rangle u_{kl}^{AB}+\sum u_{ij}^{AB}\langle kB\|Cj\rangle u_{ik}^{AC}.\tag{3}$$

Each ladder sums freely over three antisymmetric index pairs, which accounts for the factor $1/8$.

## Problem 4: The three blocks

Separate Eq. (3) into conventional and geminal parts.

**Solution.** Equation (2) is a symmetric quadratic form, so its two cross terms are equal:

$$E_3=E_{\rm conv}+2E_{\rm coup}+E_{\rm gem}.\tag{4}$$

The conventional block $E_{\rm conv}$ is Eq. (3) with $t$ in place of $u$.

For the coupling block, put $t$ on the left and $cF$ on the right. The hole ladder contains $F_\mu^{ab}$ and vanishes. In the ring, the shared index $A$ is virtual, which forces $C$ into the CABS. In the particle ladder, the sum over $C,D$ gives

$$V_{ab,\mu}=\tfrac12\sum\langle ab\|CD\rangle F_\mu^{CD}=\langle ab|gQ_{12}F|kl\rangle.$$

Hence

$$E_{\rm coup}=\tfrac14\sum t_{ij}^{ab}V_{ab,\mu}c_{ij}^\mu+\sum t_{ij}^{ab}\langle kb\|\alpha j\rangle F_\mu^{a\alpha}c_{ik}^\mu.\tag{5}$$

For the geminal block, define

$$P_{\mu\nu}=\langle\gamma_\mu|g|\gamma_\nu\rangle=\tfrac14\sum F_\mu^{AB}\langle AB\|CD\rangle F_\nu^{CD},$$

$$X_{\mu\nu}=\langle\gamma_\mu|\gamma_\nu\rangle=\tfrac12\sum F_\mu^{AB}F_\nu^{AB},\qquad \mathcal Z_{\mu\nu}^{kj}=\sum F_\mu^{AB}\langle kB\|Cj\rangle F_\nu^{AC}.$$

Substitution gives

$$E_{\rm gem}=\tfrac12\sum c_{ij}^\mu P_{\mu\nu}c_{ij}^\nu+\tfrac14\sum c_{ij}^\mu\langle kl\|ij\rangle X_{\mu\nu}c_{kl}^\nu+\sum c_{ij}^\mu\mathcal Z_{\mu\nu}^{kj}c_{ik}^\nu.\tag{6}$$

Equations (4)–(6) give the MP3-F12 energy from the first-order amplitudes. No second-order amplitudes are needed.

## Problem 5: Two electrons and the 1/Z expansion

Reduce Eq. (3) to two electrons. Then adapt the blocks to the expansion of the ground-state energy in $1/Z$, where $Z$ is the nuclear charge.

**Solution.** There is one pair function, $u=u_{12}$. Let $J=\langle12\|12\rangle$, and let $v$ be the mean-field potential, $v_{BC}=\sum_j\langle Bj\|Cj\rangle$. In the ring, both $j$ and $k$ differ from $i$, so $k=j$. Since $\langle jB\|Cj\rangle=-\langle Bj\|Cj\rangle$,

$$E_3=\langle u|g-v_1-v_2+J|u\rangle.$$

Here $g$ is the particle ladder, $-v_1-v_2$ the ring and $J$ the hole ladder.

For the ion, measuring lengths in units of $1/Z$ gives $H=Z^2(h_1+h_2+g/Z)$ with $h=-\tfrac12\nabla^2-1/r$. Take $H_0=h_1+h_2$, $\Phi=g$ and $\lambda=1/Z$. The unperturbed spatial function is $\Psi_0=e^{-r_1-r_2}/\pi$, and

$$E=-Z^2+JZ+\varepsilon_2+\varepsilon_3/Z+\dots\tag{7}$$

Now $J$ and $v$ are built from the hydrogenic orbital. This partition differs from the Møller–Plesset one:

$$\Phi-E_1=g-J=(g-v_1-v_2+J)+(v_1+v_2-2J).$$

The first bracket is the MP3 operator. The second cancels the rings and reverses the sign of the hole ladder. Brillouin's theorem no longer applies, so $\Psi_1$ also contains singles. Choose an orbital space that contains them, and collect them with the conventional doubles in a function $\chi$, which is orthogonal to the geminals. Equation (2) becomes

$$\varepsilon_3=\langle\chi|g-J|\chi\rangle+2\sum\langle\chi|g|\gamma_\mu\rangle c_\mu+\sum c_\mu(P_{\mu\nu}-JX_{\mu\nu})c_\nu.\tag{8}$$

## Problem 6: The ion's intermediates

Take all $s$ functions as the orbital space and use the correlation factors $r_{12}^\mu$, $\mu=1,\dots,K$. Find the matrix elements for the singlet ground state.

**Solution.** Put $\sigma=r_1+r_2$ and $\tau=|r_1-r_2|$. The average over $\Psi_0^2$ of a function $y(\sigma,\tau,r_{12})$ is

$$\langle y\rangle=2\int_0^\infty d\sigma\int_0^\sigma d\tau\int_\tau^\sigma dr_{12}\;r_{12}(\sigma^2-\tau^2)e^{-2\sigma}y.$$

At fixed radii, the angular average of $r_{12}^\mu$ is

$$w_\mu=\frac{2(\sigma^{\mu+2}-\tau^{\mu+2})}{(\mu+2)(\sigma^2-\tau^2)}.$$

In a state of zero total angular momentum, both electrons carry the same angular momentum in each partial wave. The singles therefore lie in the $s$ space, and $Q_{12}$ removes the $s$ wave and keeps the rest:

$$\gamma_\mu=(r_{12}^\mu-w_\mu)\Psi_0.$$

Expand $\chi=\sum_{n\ge1}t_ny_n\Psi_0$, where each $y_n$ has the form $\sigma^p\tau^q-\langle\sigma^p\tau^q\rangle$, and set $y_0=1$. Multiplying out and averaging over angles gives

$$V_{n\mu}=\langle y_n\Psi_0|g|\gamma_\mu\rangle=\langle y_n(w_{\mu-1}-w_{-1}w_\mu)\rangle,\qquad X_{\mu\nu}=\langle w_{\mu+\nu}-w_\mu w_\nu\rangle,$$

$$P_{\mu\nu}=\langle w_{\mu+\nu-1}-w_\mu w_{\nu-1}-w_{\mu-1}w_\nu+w_{-1}w_\mu w_\nu\rangle.$$

Because $(H_0-E_0)\Psi_0=0$, integration by parts yields

$$\langle y\Psi_0|H_0-E_0|y'\Psi_0\rangle=\tfrac12\langle\nabla_1y\cdot\nabla_1y'+\nabla_2y\cdot\nabla_2y'\rangle.$$

The operator $H_0$ does not mix partial waves, so Eq. (1) separates into

$$\sum_{m\ge1}A_{nm}t_m=-\langle y_nw_{-1}\rangle,\qquad\sum_\nu B_{\mu\nu}c_\nu=-V_{0\mu},$$

$$A_{nm}=\langle\partial_\sigma y_n\,\partial_\sigma y_m+\partial_\tau y_n\,\partial_\tau y_m\rangle,$$

$$B_{\mu\nu}=\langle\mu\nu\,w_{\mu+\nu-2}-\partial_\sigma w_\mu\,\partial_\sigma w_\nu-\partial_\tau w_\mu\,\partial_\tau w_\nu\rangle.$$

The substitution $\tau=\sigma z$ turns each term into a factorial times an integral of a rational function over $0\le z\le1$. In particular, with $N=p+q+\mu+\nu$,

$$\langle\sigma^p\tau^qw_\mu w_\nu\rangle=\frac{(N+5)!}{2^{N+4}(\mu+2)(\nu+2)}\left[\frac1{q+1}-\frac1{q+\mu+3}-\frac1{q+\nu+3}+\frac1{q+\mu+\nu+5}\right].$$

Since $w_0=1$, this gives $J=\langle w_{-1}\rangle=5/8$, $V_{01}=-1/8$ and $X_{11}=3/8$. The remaining elements for $K=1$ are $B_{11}$ = 0.5296 and $P_{11}$ = 0.2588.

## Problem 7: The third-order coefficient

Use the 19 functions $y_n$ with $0\le p\le3$ and $0\le q\le4$, excluding $p=q=0$. Evaluate Eq. (8) for up to three correlation factors and check the result. Apply it to Li⁺ and to a model two-electron donor in a semiconductor.

**Solution.** Solve the two linear systems. The second-order coefficient is $\varepsilon_2=\sum t_n\langle y_nw_{-1}\rangle+\sum c_\mu V_{0\mu}$. The conventional block is $\sum t_nt_m\langle y_ny_m(w_{-1}-J)\rangle$, and the coupling block is $\sum t_nV_{n\mu}c_\mu$. Each row below belongs to the Hamiltonian projected onto the stated functions. Values are in hartree.

| $K$ | $\varepsilon_2$ | Conventional | Twice coupling | Geminal | $\varepsilon_3$ |
|---|---|---|---|---|---|
| 0 | -0.12531 | -0.00527 | 0 | 0 | -0.00527 |
| 1 | -0.15481 | -0.00527 | 0.00422 | 0.00136 | 0.00031 |
| 2 | -0.15691 | -0.00527 | 0.00875 | 0.00438 | 0.00787 |
| 3 | -0.15720 | -0.00527 | 0.00939 | 0.00471 | 0.00884 |

For $K=3$, the coupling and geminal blocks are both positive, and together they outweigh the negative conventional block.

To check the $2n+1$ rule, find the lowest eigenvalue $\mathcal E(\lambda)$ of $H_0+\lambda g$ in the $K=3$ space. Its odd part gives

$$\frac{\mathcal E(\lambda)-\mathcal E(-\lambda)-2J\lambda}{2\lambda^3}=\varepsilon_3+O(\lambda^2).$$

At $\lambda$ = 0.1, the left side is 0.00882, compared with 0.00884 from the three blocks.

To check the choice of functions, solve Eq. (1) with the unprojected set $\sigma^p\tau^{2q}r_{12}^\mu\Psi_0$, where $0\le p,q\le2$ and $0\le\mu\le3$. This gives $\varepsilon_2$ = -0.15759 and, by Eq. (2), $\varepsilon_3$ = 0.00865. The two F12 blocks for $K=3$ remove more than two thirds of the gap between the conventional block and this value.

For Li⁺, with $Z$ = 3 and $K=3$, the third-order term $\varepsilon_3/Z$ is 80 meV. Equation (7) through that term gives -7.279 hartree.

For the model donor, take a point charge $Z$ = 2 in a single isotropic parabolic band, with an assumed relative effective mass $m^*$ = 0.3 and an assumed relative permittivity $\epsilon_r$ = 12. Rescaling lengths by $\epsilon_r/m^*$ restores the ion's Hamiltonian, with an energy unit of $m^*/\epsilon_r^2$ hartree, or 56.7 meV. The model's third-order term is then 0.25 meV, whereas the conventional block alone gives −0.15 meV.